# Singlet and triplet exchange-correlation kernels of a closed shell: a numerical check

```python
# Result under test: for a closed shell the xc kernel splits into
#   singlet fS = (f_uu + f_ud)/2 = d2E/dn2,  triplet fT = (f_uu - f_ud)/2 = d2E/dm2,
# with n = n_up + n_dn, m = n_up - n_dn, f_st = second derivative in n_s, n_t.
# Exchange that obeys the spin-scaling relation has fS = fT;
# the correlation fT is not fixed by the unpolarized functional.
# Matrices over pairs (occupied i, virtual a): gaps D, coupling K,
# omega^2 = eigenvalues of sqrt(D) (D + 2K) sqrt(D). Hartree atomic units inside.
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, dft, ao2mo
from pyscf.dft import libxc
from pyscf.tdscf import uhf as spin_resolved_td

EV = physical_constants['Hartree energy in eV'][0]


def derivatives(xc, rho, spin):
    """First and second derivatives at zero polarization; rho = (n, grad n)."""
    arg = rho if libxc.xc_type(xc) == 'GGA' else rho[0]
    if spin == 1:
        arg = np.array([arg / 2, arg / 2])
    out = libxc.eval_xc(xc, arg, spin=spin, deriv=2)
    return out[1], out[2]


def singlet_coefficients(xc, rho):
    """Uses the unpolarized functional only."""
    v, f = derivatives(xc, rho, 0)
    if libxc.xc_type(xc) != 'GGA':
        return [2 * np.ravel(f[0])]
    return [2 * np.ravel(f[0]), 4 * np.ravel(f[1]),
            8 * np.ravel(f[2]), 4 * np.ravel(v[1])]


def triplet_coefficients(xc, rho):
    """Uses differences of same-spin and opposite-spin derivatives."""
    v, f = derivatives(xc, rho, 1)
    first = f[0][:, 0] - f[0][:, 1]
    if libxc.xc_type(xc) != 'GGA':
        return [first]
    return [first, f[1][:, 0] - f[1][:, 2],
            f[2][:, 0] - f[2][:, 2], 2 * v[1][:, 0] - v[1][:, 1]]


def energy_per_particle(xc, n, m):
    spins = np.array([[(n + m) / 2], [(n - m) / 2]])
    return float(np.ravel(libxc.eval_xc(xc, spins, spin=1, deriv=1)[0])[0])


# ---------------- uniform gas ----------------
rs = 2.0
n0 = 3 / (4 * np.pi * rs**3)
gas = np.array([[n0], [0.0], [0.0], [0.0]])
X, C5, C1 = 'LDA_X,', ',LDA_C_VWN', ',LDA_C_VWN_1'
print(f"gas: r_s = {rs:.1f} bohr, density n = {n0:.6f} bohr^-3")
gas_S, gas_T = {}, {}
step = 1e-3 * n0
for label, xc in (('exchange', X), ('VWN5 corr.', C5), ('VWN1 corr.', C1)):
    fS = singlet_coefficients(xc, gas)[0][0] / 2
    fT = triplet_coefficients(xc, gas)[0][0] / 2

    def e(n, m):
        return n * energy_per_particle(xc, n, m)
    numeric_S = (e(n0 + step, 0) - 2 * e(n0, 0) + e(n0 - step, 0)) / step**2
    numeric_T = (e(n0, step) - 2 * e(n0, 0) + e(n0, -step)) / step**2
    assert np.isclose(fS, numeric_S, rtol=1e-4)
    assert np.isclose(fT, numeric_T, rtol=1e-4)
    gas_S[xc], gas_T[xc] = fS, fT
    print(f"gas {label}: fS = {fS:.5f}, fT = {fT:.5f} hartree bohr^3")
    print(f"   f_upup = {fS + fT:.5f}, f_updn = {fS - fT:.5f} hartree bohr^3")
assert np.isclose(gas_S[X], gas_T[X], rtol=1e-9)
assert np.isclose(gas_S[X], -(3 / np.pi)**(1 / 3) / 3 * n0**(-2 / 3), rtol=1e-7)
para, ferro = [energy_per_particle(C1, n0, z * n0) for z in (0, 1)]
assert np.isclose(para, energy_per_particle(C5, n0, 0), rtol=1e-7)
assert np.isclose(ferro, energy_per_particle(C5, n0, n0), rtol=1e-7)
assert np.isclose(gas_S[C1], gas_S[C5], rtol=1e-7)
assert abs(gas_T[C1] - gas_T[C5]) > 1e-3
curvature = 4 / (9 * (2**(1 / 3) - 1))  # of the VWN1 interpolation at zeta = 0
assert np.isclose(gas_T[C1], curvature * (ferro - para) / n0, rtol=1e-6)
print(f"gas corr. energy/electron: zeta=0 {para:.6f}, zeta=1 {ferro:.6f} hartree")
print(f"VWN1 interpolation curvature at zeta=0: {curvature:.6f}")

# ---------------- gradient terms of the triplet correlation kernel ----------------
point = np.array([[0.05], [0.05], [0.0], [0.0]])
pbe_terms = [c[0] for c in triplet_coefficients(',GGA_C_PBE', point)]
lyp_terms = [c[0] for c in triplet_coefficients(',GGA_C_LYP', point)]
assert max(abs(c) for c in pbe_terms[1:]) < 1e-7
assert abs(lyp_terms[3]) > 1e-3
print(f"test point: n = {point[0, 0]:.2f} bohr^-3, |grad n| = {point[1, 0]:.2f} bohr^-4")
print(f"triplet grad u.grad u' coefficient: PBE corr. {abs(pbe_terms[3]):.5f}, "
      f"LYP corr. {lyp_terms[3]:.5f} hartree bohr^5")

# ---------------- beryllium atom ----------------
mol = gto.M(atom='Be 0 0 0', basis='def2-tzvpp', verbose=0)
z_ao = mol.intor('int1e_r')[2]


def casida(gaps, K):
    root = np.sqrt(gaps)
    return np.linalg.eigvalsh(np.diag(gaps**2) + 2 * root[:, None] * K * root)


def unrestricted(mf):
    u = dft.UKS(mol)
    u.xc, u.grids, u.verbose = mf.xc, mf.grids, 0
    return u


def field_response(mf, sign, field=2e-4):
    """Self-consistent moment per field; field acts as +z on up, sign*z on down."""
    u = unrestricted(mf)
    u.conv_tol, u.conv_tol_grad, u.max_cycle = 1e-11, 1e-8, 25
    h = mf.get_hcore()
    h_spin = np.array([h + field * z_ao, h + sign * field * z_ao])
    plain_fock = u.get_fock

    def fock_with_field(h1e=None, *args, **kwargs):
        return plain_fock(h_spin, *args, **kwargs)
    u.get_fock = fock_with_field
    half = np.asarray(mf.make_rdm1()) / 2
    u.kernel(dm0=np.array([half, half]))
    d = np.asarray(u.make_rdm1())
    return -np.sum(z_ao * (d[0] + sign * d[1])) / field


results = {}
print(f"Be atom, def2-TZVPP, {mol.nao} basis functions")
for name, x_part, c_part in (('VWN5', X, C5), ('VWN1', X, C1),
                             ('PBE', 'GGA_X_PBE,', ',GGA_C_PBE')):
    mf = dft.RKS(mol)
    mf.xc = x_part + c_part[1:]
    mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-8
    energy = mf.kernel()
    assert mf.converged
    occ = mf.mo_occ > 0
    Co, Cv = mf.mo_coeff[:, occ], mf.mo_coeff[:, ~occ]
    no, nv = Co.shape[1], Cv.shape[1]
    gaps = (mf.mo_energy[~occ][None, :] - mf.mo_energy[occ][:, None]).ravel()
    hartree = ao2mo.kernel(mol, (Co, Cv, Co, Cv), compact=False)
    hartree = hartree.reshape(no * nv, no * nv)

    # density, its gradient, and pair densities with gradients on the grid
    ao = mf._numint.eval_ao(mol, mf.grids.coords, deriv=1)
    O, V = np.array([a @ Co for a in ao]), np.array([a @ Cv for a in ao])
    rho = np.array([(2 if k == 0 else 4) * np.sum(O[0] * O[k], axis=1)
                    for k in range(4)])
    keep = rho[0] > 1e-10
    rho, O, V = np.ascontiguousarray(rho[:, keep]), O[:, keep], V[:, keep]
    weights = mf.grids.weights[keep]
    pair = [np.einsum('gi,ga->gia', O[0], V[0])]
    for k in (1, 2, 3):
        pair.append(np.einsum('gi,ga->gia', O[k], V[0])
                    + np.einsum('gi,ga->gia', O[0], V[k]))
    pair = np.array(pair).reshape(4, len(weights), no * nv)
    w_pair = np.einsum('kg,kgp->gp', rho[1:], pair[1:])

    def matrix(coefficients):
        c = [weights * a for a in coefficients]
        K = pair[0].T @ (c[0][:, None] * pair[0])
        if len(c) == 4:
            cross = pair[0].T @ (c[1][:, None] * w_pair)
            K += cross + cross.T + w_pair.T @ (c[2][:, None] * w_pair)
            for k in (1, 2, 3):
                K += pair[k].T @ (c[3][:, None] * pair[k])
        return K

    Sx, Tx = [matrix(f(x_part, rho)) for f in
              (singlet_coefficients, triplet_coefficients)]
    Sc, Tc = [matrix(f(c_part, rho)) for f in
              (singlet_coefficients, triplet_coefficients)]
    assert np.max(abs(Sx - Tx)) < 1e-7 * np.max(abs(Sx))
    assert np.max(abs(Sc - Tc)) > 1e-2 * np.max(abs(Sc))
    KS, KT = 2 * hartree + Sx + Sc, Tx + Tc
    w2S, w2T = casida(gaps, KS), casida(gaps, KT)
    assert w2S[0] > 0 and w2T[0] > 0
    assert w2S[2] - w2S[0] < 1e-4 and w2T[2] - w2T[0] < 1e-4  # threefold 2p

    # spin-resolved problem, solved without forming the two combinations
    u = unrestricted(mf)
    u.mo_coeff = np.array([mf.mo_coeff] * 2)
    u.mo_energy = np.array([mf.mo_energy] * 2)
    u.mo_occ = np.array([mf.mo_occ / 2] * 2)
    A, B = spin_resolved_td.get_ab(u)
    size = no * nv

    def blocks(M):
        aa, ab, bb = [np.asarray(m).reshape(size, size) for m in M]
        return np.block([[aa, ab], [ab.T, bb]])
    A, B = blocks(A), blocks(B)
    root = np.sqrt(np.diag(A - B))
    full = np.linalg.eigvalsh(root[:, None] * (A + B) * root)
    union = np.sort(np.concatenate([w2S, w2T]))
    assert np.allclose(full[:20], union[:20], rtol=1e-5, atol=1e-6)

    # static response to a weak field against self-consistent calculations
    z = (Co.T @ z_ao @ Cv).ravel()
    alpha = [4 * z @ np.linalg.solve(np.diag(gaps) + 2 * K, z) for K in (KS, KT)]
    direct = [field_response(mf, s) for s in (1, -1)]
    assert np.allclose(alpha, direct, rtol=1e-3)

    p = (no - 1) * nv  # pair 2s -> first 2p orbital
    eS, eT, gap = np.sqrt(w2S[0]) * EV, np.sqrt(w2T[0]) * EV, gaps[p] * EV
    assert eT < gap < eS
    wrong = casida(gaps, Tx + Sc)[0]
    assert wrong < w2T[0]
    results[name] = (energy, eS, eT)
    print(f"{name}: total energy {energy:.6f} hartree, 2s-2p gap {gap:.4f} eV")
    print(f"  2s2p elements (eV): Hartree 2(ia|ia) {2 * hartree[p, p] * EV:.4f}, "
          f"exchange S {Sx[p, p] * EV:.4f}, T {Tx[p, p] * EV:.4f}")
    print(f"  2s2p correlation elements: S {Sc[p, p] * EV:.4f}, "
          f"T {Tc[p, p] * EV:.4f} eV")
    print(f"  excitation energies: singlet {eS:.4f}, triplet {eT:.4f} eV")
    print(f"  triplet omega^2: correct {w2T[0] * EV**2:.4f}, with unpolarized "
          f"corr. kernel {wrong * EV**2:.4f} eV^2")
    print(f"  response to equal field: kernel {alpha[0]:.3f}, "
          f"self-consistent {direct[0]:.3f} bohr^3")
    print(f"  response to opposite field: kernel {alpha[1]:.3f}, "
          f"self-consistent {direct[1]:.3f} bohr^3")

assert abs(results['VWN5'][0] - results['VWN1'][0]) < 1e-7
assert abs(results['VWN5'][1] - results['VWN1'][1]) < 1e-4
shift = results['VWN1'][2] - results['VWN5'][2]
assert abs(shift) > 1e-3
print(f"VWN1 minus VWN5: singlet {abs(results['VWN1'][1] - results['VWN5'][1]):.4f} "
      f"(magnitude), triplet {shift:.4f} eV")
print("all tests passed")
```

Running it gives:

```
gas: r_s = 2.0 bohr, density n = 0.029842 bohr^-3
gas exchange: fS = -3.41184, fT = -3.41184 hartree bohr^3
   f_upup = -6.82367, f_updn = -0.00000 hartree bohr^3
gas VWN5 corr.: fS = -0.24598, fT = 1.00699 hartree bohr^3
   f_upup = 0.76101, f_updn = -1.25298 hartree bohr^3
gas VWN1 corr.: fS = -0.24598, fT = 1.19904 hartree bohr^3
   f_upup = 0.95305, f_updn = -1.44502 hartree bohr^3
gas corr. energy/electron: zeta=0 -0.044783, zeta=1 -0.023857 hartree
VWN1 interpolation curvature at zeta=0: 1.709921
test point: n = 0.05 bohr^-3, |grad n| = 0.05 bohr^-4
triplet grad u.grad u' coefficient: PBE corr. 0.00000, LYP corr. 0.02744 hartree bohr^5
Be atom, def2-TZVPP, 19 basis functions
VWN5: total energy -14.445701 hartree, 2s-2p gap 3.5436 eV
  2s2p elements (eV): Hartree 2(ia|ia) 3.6636, exchange S -1.4888, T -1.4888
  2s2p correlation elements: S -0.1592, T 0.5634 eV
  excitation energies: singlet 5.0583, triplet 2.3817 eV
  triplet omega^2: correct 5.6723, with unpolarized corr. kernel 0.2854 eV^2
  response to equal field: kernel 42.508, self-consistent 42.508 bohr^3
  response to opposite field: kernel 164.686, self-consistent 164.671 bohr^3
VWN1: total energy -14.445701 hartree, 2s-2p gap 3.5436 eV
  2s2p elements (eV): Hartree 2(ia|ia) 3.6636, exchange S -1.4888, T -1.4888
  2s2p correlation elements: S -0.1592, T 0.6546 eV
  excitation energies: singlet 5.0583, triplet 2.5228 eV
  triplet omega^2: correct 6.3648, with unpolarized corr. kernel 0.2854 eV^2
  response to equal field: kernel 42.508, self-consistent 42.508 bohr^3
  response to opposite field: kernel 147.688, self-consistent 147.679 bohr^3
PBE: total energy -14.628245 hartree, 2s-2p gap 3.6294 eV
  2s2p elements (eV): Hartree 2(ia|ia) 3.6670, exchange S -1.6085, T -1.6085
  2s2p correlation elements: S -0.0931, T 0.3535 eV
  excitation energies: singlet 5.1157, triplet 1.9055 eV
  triplet omega^2: correct 3.6308, with unpolarized corr. kernel 0.1408 eV^2
  response to equal field: kernel 41.878, self-consistent 41.878 bohr^3
  response to opposite field: kernel 258.283, self-consistent 258.166 bohr^3
VWN1 minus VWN5: singlet 0.0000 (magnitude), triplet 0.1412 eV
all tests passed
```
